\section*{Pressure Exponent of Electron Density with Singly and Doubly Ionized Oxygen Vacancies, part 1}

(Sections cited here and not found follow in the second part.)

\section{First half: the exponent and its proof}

\subsection{One kind of donor}

Suppose that every donor in an oxide is a singly ionized oxygen vacancy, written $V^+$. Forming it sends half an O$_2$ molecule into the gas and one electron into the conduction band. Let $n$ be the electron density, $c_1$ the density of $V^+$, and $p$ the oxygen pressure. At fixed temperature the law of mass action reads
\begin{equation}
c_1\,n\,p^{1/2}=\text{constant}.
\end{equation}
Each vacancy has given one electron, so neutrality requires $c_1=n$. Hence $n^2\propto p^{-1/2}$ and
\begin{equation}
n\propto p^{-1/4}.
\end{equation}
If instead every donor is a doubly ionized vacancy $V^{2+}$, of density $c_2$, two electrons are released per vacancy. Mass action gives $c_2n^2p^{1/2}=\text{constant}$, and neutrality gives $n=2c_2$. Hence $n^3\propto p^{-1/2}$ and
\begin{equation}
n\propto p^{-1/6}.
\end{equation}

In both cases a lower oxygen pressure favours vacancies and raises $n$. The electrons already present oppose further ionized vacancies, because they enter the mass-action product. They oppose $V^{2+}$ more strongly, through $n^2$ instead of $n$, so the response to pressure is weaker.

When both species are present there is no single power law. The quantity to study is the local exponent, the slope of a plot of $\ln n$ against $\ln p$ at fixed temperature:
\begin{equation}
m=\frac{d\ln n}{d\ln p}.
\end{equation}

\subsection{Assumptions}

The theorem rests on five assumptions.

(A1) The oxide is in equilibrium with O$_2$, an ideal gas at pressure $p$, and the temperature $T$ is fixed.

(A2) The only charged species are electrons, $V^+$ and $V^{2+}$. Neutral vacancies may also be present.

(A3) Vacancies are dilute: nearly all oxygen sites are filled, and vacancies do not interact.

(A4) The electrons are nondegenerate, so Boltzmann statistics apply to them.

(A5) The interior of the sample is neutral. In a film this requires a thickness much larger than the screening length.

Energies of electrons are measured from the conduction-band edge. The Fermi level on this scale is $\mu$, negative when it lies in the gap, and $k$ is Boltzmann's constant. A reference pressure $p_0$ is chosen, and the pressure enters through
\begin{equation}
P=\left(\frac{p}{p_0}\right)^{-1/2}.
\label{eq:P}
\end{equation}
A large $P$ means a low oxygen pressure.

\subsection{Lemma 1: mass action from the states of one site}

\paragraph{Lemma 1.} Let $g_0$ be the free energy needed to remove one oxygen atom from a site, leaving a neutral vacancy, and to place it in O$_2$ gas at $p_0$. Let $E_1$ and $E_2$ be the first and second ionization energies, each for taking an electron to the band edge. Let $N_O$ be the density of oxygen sites and $N_c$ the effective density of states of the conduction band. Under A1, A3 and A4,
\begin{equation}
c_1n=K_1P,\qquad c_2n^2=K_2P,
\label{eq:mass}
\end{equation}
with
\begin{align}
K_1&=2N_cN_O\,e^{-(g_0+E_1)/kT},\label{eq:K1}\\
K_2&=N_c^2N_O\,e^{-(g_0+E_1+E_2)/kT}.\label{eq:K2}
\end{align}

\paragraph{Proof.} The chemical potential of an ideal gas changes with pressure by $kT\ln(p/p_0)$ per molecule. One oxygen atom is half a molecule, so removing it at pressure $p$ costs
\begin{equation}
g(p)=g_0+\tfrac12kT\ln\frac{p}{p_0}.
\end{equation}
Give a filled site the statistical weight 1. The weight of a neutral vacancy is then
\begin{equation}
w_0=e^{-g(p)/kT}=e^{-g_0/kT}P.
\end{equation}

To ionize the vacancy once, an electron is raised to the band edge at cost $E_1$ and then handed to the electron reservoir, whose free energy per electron is $\mu$. The total cost is $E_1+\mu$. The electron left on $V^+$ has two spin states, whereas the two electrons of the neutral vacancy are taken to form a singlet. Therefore
\begin{equation}
w_1=2w_0e^{-(E_1+\mu)/kT}.
\end{equation}
The second ionization costs $E_2+\mu$ and leaves no unpaired spin:
\begin{equation}
w_2=w_0e^{-(E_1+E_2+2\mu)/kT}.
\end{equation}
Any change of lattice vibrations on ionization is taken to be contained in $E_1$ and $E_2$, which are then free energies.

The probability that a site is in vacancy state $z$ is $w_z/(1+w_0+w_1+w_2)$. By A3 the denominator is close to 1, so $c_z=N_Ow_z$.

For a parabolic band of effective mass $m_e^*$ the density of states, both spins included, is $(2m_e^*/\hbar^2)^{3/2}\sqrt{\varepsilon}/(2\pi^2)$. By A4 each state has occupation $e^{(\mu-\varepsilon)/kT}$. Since $\int_0^\infty\sqrt{\varepsilon}\,e^{-\varepsilon/kT}d\varepsilon=\tfrac12\sqrt\pi\,(kT)^{3/2}$,
\begin{equation}
n=N_ce^{\mu/kT},\qquad
N_c=2\left(\frac{m_e^*kT}{2\pi\hbar^2}\right)^{3/2}.
\label{eq:nc}
\end{equation}

Now form the products. In $c_1n$ the factors $e^{-\mu/kT}$ and $e^{\mu/kT}$ cancel:
\begin{equation}
c_1n=N_O\,2e^{-g_0/kT}P\,e^{-E_1/kT}N_c=K_1P.
\end{equation}
In $c_2n^2$ the factors $e^{-2\mu/kT}$ and $e^{2\mu/kT}$ cancel:
\begin{equation}
c_2n^2=N_Oe^{-g_0/kT}P\,e^{-(E_1+E_2)/kT}N_c^2=K_2P.
\end{equation}
This proves the lemma.

\paragraph{Remark on disorder.} In an amorphous oxide the oxygen sites differ. Let site type $i$ have its own density, removal energy and ionization energies. Lemma 1 then holds for each type with constants $K_{1,i}$ and $K_{2,i}$. Adding the types gives
\begin{equation}
c_1n=P\sum_iK_{1,i},\qquad c_2n^2=P\sum_iK_{2,i}.
\end{equation}
These have the form \eqref{eq:mass}, with summed constants. What follows from \eqref{eq:mass} and neutrality therefore survives static disorder. The conditions are that vacancies stay dilute on every site type, including the one that loses oxygen most easily, that the network does not rearrange as the pressure changes, and that localized states below the band edge hold negligible charge. Electrons trapped in a band tail enter neutrality, and if the tail is as wide as $kT$ or wider their density grows more slowly than $n$. This breaks A2 and A4, and the exponent of the free electrons can then be steeper than $-1/4$.

\subsection{Lemma 2: the electron density is unique}

\paragraph{Lemma 2.} For each $P>0$ there is one positive electron density that satisfies \eqref{eq:mass} and neutrality. It tends to infinity as $P\to\infty$ and to zero as $P\to0$.

\paragraph{Proof.} Neutrality counts one positive charge for $V^+$ and two for $V^{2+}$:
\begin{equation}
n=c_1+2c_2.
\label{eq:neutral}
\end{equation}
Neutral vacancies do not appear. Insert $c_1=K_1P/n$ and $c_2=K_2P/n^2$, and multiply by $n^2$:
\begin{equation}
n^3=P(K_1n+2K_2).
\label{eq:cubic}
\end{equation}
Division by $Pn^3$ gives
\begin{equation}
\frac1P=\frac{K_1}{n^2}+\frac{2K_2}{n^3}.
\end{equation}
The right side falls steadily from infinity to zero as $n$ grows from zero to infinity. It therefore takes the value $1/P$ once. If $P$ grows without limit, the right side must tend to zero, which requires $n\to\infty$. If $P\to0$, it must tend to infinity, which requires $n\to0$. This proves the lemma.

The infinite limits belong to the equations. A real oxide leaves the range of A3 and A4 before reaching the first of them.

\subsection{Theorem}

Define the share of the donor charge that is carried by $V^+$:
\begin{equation}
f=\frac{c_1}{n}=\frac{c_1}{c_1+2c_2}.
\label{eq:f}
\end{equation}
The share carried by $V^{2+}$ is $2c_2/n=1-f$.

\paragraph{Theorem.} Under A1 to A5,
\begin{equation}
m=\frac{d\ln n}{d\ln p}=-\frac{1}{2(3-f)}.
\label{eq:theorem}
\end{equation}
As $p$ rises from zero to infinity within these equations, $m$ rises monotonically from $-1/4$ to $-1/6$, without reaching either value. It equals $-1/5$ at the one pressure where both species carry equal charge, $c_1=2c_2$.

\paragraph{Proof.} Let $s=d\ln n/d\ln P$. Differentiate \eqref{eq:cubic} with respect to $\ln P$. The left side gives $3n^3s$. On the right, the explicit factor $P$ reproduces the whole expression, and the factor $n$ in the first term gives a further contribution:
\begin{equation}
3n^3s=P(K_1n+2K_2)+PK_1n\,s.
\end{equation}
The first term on the right is $n^3$, by \eqref{eq:cubic}. In the second, \eqref{eq:mass} gives $PK_1=c_1n$, so that $PK_1n=c_1n^2=fn^3$. Division by $n^3$ leaves
\begin{equation}
3s=1+fs,\qquad s=\frac{1}{3-f}.
\end{equation}
From \eqref{eq:P}, $\ln P=-\tfrac12\ln(p/p_0)$. Hence $m=-s/2$, which is \eqref{eq:theorem}.

Both species are present at any finite pressure, so $0<f<1$. Then $2(3-f)$ lies between 4 and 6, and $m$ lies strictly between $-1/4$ and $-1/6$.

For the direction of the change, insert \eqref{eq:mass} in \eqref{eq:f} and cancel the common factor $P/n^2$:
\begin{equation}
f=\frac{K_1n}{K_1n+2K_2}.
\label{eq:fn}
\end{equation}
This increases with $n$. Since $m<0$, $n$ falls when $p$ rises, and $f$ falls with it. The denominator $2(3-f)$ then grows, and $m$ moves steadily from the side of $-1/4$ towards $-1/6$. By Lemma 2, $n\to\infty$ and $f\to1$ as $p\to0$, while $n\to0$ and $f\to0$ as $p\to\infty$. These are the two limits.

Finally, $m=-1/5$ requires $2(3-f)=5$, or $f=1/2$. This is the condition $c_1=2c_2$. Because $f$ is monotonic, it is met at one pressure. This proves the theorem.

\subsection{Remarks on the result}

\paragraph{Why the value is one fifth.} Equation \eqref{eq:theorem} can be written
\begin{equation}
-\frac1m=6-2f=4f+6(1-f).
\end{equation}
The reciprocal of the exponent is the average of 4 and 6, weighted by charge. Equal charges give 5. The exponents themselves are not averaged: the mean of $-1/4$ and $-1/6$ is $-5/24$, or about $-0.208$.

\paragraph{Equal charge is not equal number.} If $c_1=c_2$, then $V^+$ carries one third of the charge. With $f=1/3$, the denominator is $2(8/3)=16/3$, and
\begin{equation}
m=-\frac{3}{16}=-0.1875.
\end{equation}

\paragraph{Mean charge.} Weight each vacancy charge by the share of donor charge that it supplies:
\begin{equation}
Z=\frac{1\cdot c_1+2\cdot2c_2}{c_1+2c_2}=f+2(1-f)=2-f.
\label{eq:Z}
\end{equation}
Then
\begin{equation}
m=-\frac{1}{2(1+Z)}.
\end{equation}
The 1 is the response of the electron density itself in the neutrality condition. The $Z$ is the response of the vacancy charge to the electrons.

\paragraph{The vacancies have other exponents.} Since $c_1=K_1P/n$ and $c_2=K_2P/n^2$,
\begin{equation}
\frac{d\ln c_1}{d\ln p}=-\frac12-m,\qquad
\frac{d\ln c_2}{d\ln p}=-\frac12-2m.
\label{eq:vacexp}
\end{equation}
At equal charge these are $-0.3$ and $-0.1$. At low pressure the second tends to zero, so the density of $V^{2+}$ levels off. Equation \eqref{eq:cubic} gives $n^2=P(K_1+2K_2/n)>PK_1$, and hence
\begin{equation}
c_2=\frac{K_2P}{n^2}<\frac{K_2}{K_1}.
\end{equation}
Further reduction adds mainly $V^+$ to the charged vacancies. Neutral vacancies grow faster, as $c_0=N_Ow_0\propto p^{-1/2}$, but they leave the exponent of $n$ unchanged while A3 holds.

\paragraph{Conductivity.} An electronic conductivity is proportional to $n$ times the mobility. Its exponent is $m$ plus the logarithmic derivative of the mobility with respect to pressure. It can be identified with $m$ when the mobility does not change along the isotherm.

\section{Second half: the crossover, an example and the limits of the model}

\subsection{Symbols and results carried over}

The densities of electrons, $V^+$ and $V^{2+}$ are $n$, $c_1$ and $c_2$, and $P=(p/p_0)^{-1/2}$. The constants $K_1$ and $K_2$ are given by \eqref{eq:K1} and \eqref{eq:K2} in terms of the removal free energy $g_0$, the ionization energies $E_1$ and $E_2$, the site density $N_O$ and the band density $N_c$. Mass action and neutrality gave
\begin{equation}
n^3=P(K_1n+2K_2),\qquad m=-\frac{1}{2(3-f)},\qquad f=\frac{c_1}{n}.
\label{eq:recall}
\end{equation}
The charge-weighted mean charge is $Z=2-f$.

\subsection{Lemma 3: where the charges are equal}

\paragraph{Lemma 3.} The two species carry equal charge at
\begin{align}
n^*&=\frac{2K_2}{K_1}=N_ce^{-E_2/kT},\label{eq:nstar}\\
p^*&=16p_0\left(\frac{N_O}{N_c}\right)^2
e^{(4E_2-2E_1-2g_0)/kT}.\label{eq:pstar}
\end{align}

\paragraph{Proof.} Setting $c_1=2c_2$ gives $K_1P/n=2K_2P/n^2$, hence $n=2K_2/K_1$. In the ratio of \eqref{eq:K2} to \eqref{eq:K1}, the factor 2 for the charge cancels the factor 2 for the spin of $V^+$. This leaves \eqref{eq:nstar}. Comparison with \eqref{eq:nc} shows that $\mu=-E_2$: the Fermi level lies at the depth of the second ionization.

At this density $2K_2=K_1n^*$, so the cubic becomes $n^{*3}=2P^*K_1n^*$ and $P^*=n^{*2}/(2K_1)$. Since $p^*=p_0P^{*-2}$,
\begin{equation}
p^*=\frac{4p_0K_1^2}{n^{*4}}
=4p_0\,\frac{4N_c^2N_O^2e^{-2(g_0+E_1)/kT}}{N_c^4e^{-4E_2/kT}},
\end{equation}
which is \eqref{eq:pstar}. This proves the lemma.

The local exponent $m$ has been shown to run from $-1/4$ to $-1/6$ as the oxygen pressure rises, with $-1/5$ where $V^+$ and $V^{2+}$ carry equal charge, and the density $n^*$ and pressure $p^*$ of that point have been found. What remains is the shape of the crossover, a worked example, the corrections to the model, and what a measured slope or a cooled film can show.
